# Petermann factor of a two-mode non-Hermitian cavity from eigenvector overlap

Let a cavity have two power-orthonormal modes with amplitudes $a=(a_1,a_2)^T$, so that $a^\dagger a$ is the photon number, and let

$$\frac{da}{dt}=-iHa+F(t),\qquad \langle F_j(t)F_k^*(t')\rangle=R\,\delta_{jk}\,\delta(t-t'),\qquad \langle F_jF_k\rangle=0 .$$

Here $H$ is a $2\times2$ matrix, in general not Hermitian, with distinct eigenvalues $\lambda_1,\lambda_2$ and unit right eigenvectors $r_1,r_2$. Amplitudes vary as $e^{-i\lambda t}$, so a positive imaginary part means growth. The noise that drives either eigenmode has strength $KR$, where

$$K=\frac{1}{1-|r_1^\dagger r_2|^2}. \tag{1}$$

At an exceptional point the two eigenvectors coalesce, and $K$ diverges as that point is approached. Two qualifications belong to the statement. Reading $K$ as an excess-noise factor relies on the noise being isotropic, as written above, or on a reciprocity condition given below. And it is $K$ that diverges, not the total noise in the cavity.

**The eigenvector identity.** Define left eigenvectors by $l_n^\dagger H=\lambda_n l_n^\dagger$. Evaluating $l_1^\dagger Hr_2$ by acting to the left and then to the right gives

$$(\lambda_1-\lambda_2)\,l_1^\dagger r_2=0 ,$$

so $l_1\perp r_2$, since the eigenvalues differ. In two dimensions the space orthogonal to $r_2$ is a single line, so with $l_1$ normalised to unit length the pair $\{r_2,l_1\}$ is an orthonormal basis. Expanding the unit vector $r_1$ in it,

$$1=|r_2^\dagger r_1|^2+|l_1^\dagger r_1|^2 . \tag{2}$$

To find the noise in mode 1, write $a=c_1r_1+c_2r_2$. Because $r_1$ has unit length, $|c_1|^2$ is the photon number when mode 1 alone is excited. Multiplying by $l_1^\dagger$ removes $r_2$, so

$$c_1=\frac{l_1^\dagger a}{l_1^\dagger r_1},\qquad \frac{dc_1}{dt}=-i\lambda_1c_1+f_1,\qquad f_1=\frac{l_1^\dagger F}{l_1^\dagger r_1}.$$

The strength of $f_1$ is

$$R\,\frac{l_1^\dagger l_1}{|l_1^\dagger r_1|^2}=KR,\qquad K=\frac{(l_1^\dagger l_1)(r_1^\dagger r_1)}{|l_1^\dagger r_1|^2}. \tag{3}$$

The last form does not depend on how the vectors are normalised. For unit vectors it is $1/|l_1^\dagger r_1|^2$, and (2) turns it into (1). Exchanging the labels leaves the overlap unchanged, so both modes have the same $K$. Over 300 random complex matrices, (3) and (1) agreed to a relative error of $5\times10^{-15}$.

**Where the excess comes from.** Put $r_1,r_2$ as columns into a matrix $V$, so that $a=Vc$ and the modal noise is $f=V^{-1}F$. Its correlation matrix is

$$R\,V^{-1}(V^{-1})^\dagger=R\,(V^\dagger V)^{-1}=\frac{R}{1-|\rho|^2}\begin{pmatrix}1&-\rho\\-\rho^*&1\end{pmatrix},\qquad \rho=r_1^\dagger r_2 .$$

The diagonal elements are $KR$ again. The off-diagonal ones show that the two modal noises are correlated. Since $a^\dagger a=c^\dagger V^\dagger V c$, the total rate at which noise adds photons is

$$R\,\mathrm{tr}\!\left[V^\dagger V\,(V^\dagger V)^{-1}\right]=2R ,$$

whatever the overlap. The excess in each mode is therefore offset by the correlation between them; the total rate at which noise feeds photons into the cavity is unchanged. The excess becomes observable when one mode is singled out, as a laser does by bringing one mode to threshold.

**Unequal noise.** If $\langle F_jF_k^*\rangle=D_{jk}\delta(t-t')$, the same projection gives the strength $l_1^\dagger Dl_1/|l_1^\dagger r_1|^2$. Suppose $H$ is symmetric, $H^T=H$, as in a reciprocal structure described by real mode fields. Transposing $Hr_1=\lambda_1r_1$ gives $r_1^TH=\lambda_1r_1^T$, so $l_1=r_1^*$. For real diagonal $D$,

$$l_1^\dagger Dl_1=\sum_jD_{jj}|r_{1j}|^2=r_1^\dagger Dr_1 ,$$

and the strength is $K\,r_1^\dagger Dr_1$: the same $K$ multiplies the emission rate weighted by the mode profile. Without reciprocity this generally fails. With $D\propto\mathrm{diag}(1,\,0.3)$ and random nonsymmetric matrices, the ratio of noise strength to $r_1^\dagger Dr_1$ differed from $K$ by as much as 169% of $K$ in a sample of 300. For unit vectors this ratio is $K\,l_1^\dagger Dl_1/r_1^\dagger Dr_1$, which lies between $0.3K$ and $K/0.3$, so the deviation cannot exceed 233%.

**The exceptional point.** Remove the mean eigenvalue by setting $M=H-\tfrac12(\mathrm{tr}H)\mathbb 1$. The eigenvalues of $M$ are $\pm\lambda$, and $M^2=\lambda^2\mathbb 1$. The operator that projects onto $r_1$ along $r_2$ is

$$P_1=\frac{r_1l_1^\dagger}{l_1^\dagger r_1}=\frac12\left(\mathbb 1+\frac{M}{\lambda}\right),$$

because the right-hand side gives 1 on $r_1$ and 0 on $r_2$. From the first form, $\mathrm{tr}P_1^\dagger P_1$ equals $K$. From the second, using $\mathrm{tr}M=0$,

$$K=\frac14\left(2+\frac{\mathrm{tr}M^\dagger M}{|\lambda|^2}\right)=\frac12+\frac{\mathrm{tr}M^\dagger M}{4|\lambda|^2}. \tag{4}$$

At an exceptional point $\lambda=0$ while $M\neq0$, so $K\to\infty$ on the way there. Along a path that passes through the point, $\lambda^2=-\det M$ generically vanishes linearly, so $K$ grows as the inverse of the distance. Because $\lambda^2$ is complex, reaching the point generally takes two real adjustments; a single real parameter suffices only when a constraint keeps $\lambda^2$ real, as equal resonance frequencies do in the example below. Eigenvalue degeneracy alone is not enough: a normal matrix has $\mathrm{tr}M^\dagger M=2|\lambda|^2$, hence $K=1$ however small the splitting.

**Two coupled cavities.** Let two cavities have the same resonance frequency $\omega_0$, photon loss rates $\gamma_1<\gamma_2$, real coupling $\kappa$ and the same photon gain rate $G$. Amplitudes change at half the photon rates, so

$$H=\begin{pmatrix}\omega_0+\tfrac i2(G-\gamma_1)&\kappa\\ \kappa&\omega_0+\tfrac i2(G-\gamma_2)\end{pmatrix},\qquad M=\begin{pmatrix}i\Delta&\kappa\\ \kappa&-i\Delta\end{pmatrix},\qquad \Delta=\frac{\gamma_2-\gamma_1}{4}.$$

Then $\lambda^2=\kappa^2-\Delta^2$ and $\mathrm{tr}M^\dagger M=2(\kappa^2+\Delta^2)$. For $\kappa<\Delta$ put $s=\sqrt{\Delta^2-\kappa^2}$. The eigenvalues of $M$ are $\pm is$, and (4) gives

$$K=\frac12+\frac{\Delta^2+\kappa^2}{2(\Delta^2-\kappa^2)}=\frac{\Delta^2}{\Delta^2-\kappa^2}=\frac{\Delta^2}{s^2}. \tag{5}$$

The eigenvectors confirm this. The first row of $Mr=\pm isr$ gives $r_1\propto(\kappa,\,-i(\Delta-s))$ and $r_2\propto(\kappa,\,-i(\Delta+s))$. Their inner product is $\kappa^2+(\Delta-s)(\Delta+s)=2\kappa^2$. Their squared norms are $\kappa^2+(\Delta\mp s)^2=2\Delta(\Delta\mp s)$, whose product is $4\Delta^2\kappa^2$. The normalised overlap is thus $\kappa/\Delta$, and (1) reproduces (5). Close to the exceptional point $\kappa=\Delta$, $K\simeq1/[2(1-\kappa/\Delta)]$; at $1-\kappa/\Delta=10^{-6}$ the eigenvectors give $K=5.0\times10^5$.

For $\kappa>\Delta$, $\lambda$ is real and (4) gives $K=\kappa^2/(\kappa^2-\Delta^2)$, which also diverges at $\kappa=\Delta$. There, however, both modes have the same net gain and reach threshold together, so the single-mode laser treated next requires $\kappa<\Delta$.

**Laser linewidth.** The growing mode has net amplitude rate $\tfrac12G-\tfrac14(\gamma_1+\gamma_2)+s$. Setting it to zero gives the threshold gain

$$G=\frac{\gamma_1+\gamma_2}{2}-2s . \tag{6}$$

Spontaneous emission feeds each cavity at the rate $R=n_{\rm sp}G$, where the inversion factor $n_{\rm sp}$ is the ratio of stimulated emission to net gain. Equal gain and equal inversion make this noise isotropic even though the losses differ.

This choice counts emission alone (normal ordering). Symmetric ordering instead uses half the sum of emission, absorption and loss, $\tfrac12[n_{\rm sp}G+(n_{\rm sp}-1)G]\mathbb 1+\tfrac12\Gamma$ with $\Gamma=\mathrm{diag}(\gamma_1,\gamma_2)$ and empty loss reservoirs. The two agree for the lasing mode. Indeed $H-H^\dagger=i(G\mathbb 1-\Gamma)$, while $l_1^\dagger(H-H^\dagger)l_1=(\lambda_1-\lambda_1^*)\,l_1^\dagger l_1=0$ at threshold, where $\lambda_1$ is real. Hence $l_1^\dagger\Gamma l_1=G\,l_1^\dagger l_1$, and the symmetric expression also yields $n_{\rm sp}G\,l_1^\dagger l_1$.

Above threshold, let saturation add a fluctuating gain $\delta G(t)$ that is real and common to both cavities. It multiplies the identity matrix and does not mix the modes:

$$\frac{dc_1}{dt}=\left(-i\lambda_1+\tfrac12\delta G\right)c_1+f_1,\qquad \frac{d\varphi}{dt}=-\lambda_1+\mathrm{Im}\frac{f_1}{c_1},$$

where $\varphi=\arg c_1$. For small intensity fluctuations, $|c_1|^2\simeq N$. The noise divides equally between its two quadratures, so the phase variance grows as $KRt/(2N)$. For Gaussian phase noise the field correlation decays as $e^{-KR|t|/(4N)}$. Its spectrum is a Lorentzian of full width $KR/(2N)$ in angular frequency, or

$$\Delta\nu=\frac{KR}{4\pi N} \tag{7}$$

in ordinary frequency.

The other mode has an amplitude decay rate $2s$ and noise strength $KR$. From $d\langle|c_2|^2\rangle/dt=-4s\langle|c_2|^2\rangle+KR$ its stationary population is $KR/(4s)$ in normal ordering; for this decaying mode symmetric ordering adds a vacuum part $K/2$. Single-mode operation requires

$$\frac{KR}{4sN}=\frac{R\Delta^2}{4s^3N}\ll1 . \tag{8}$$

This fails before $s$ reaches zero, so (7) does not predict an infinite linewidth at the exceptional point. At a fixed value of the ratio (8), with $R$ and $\Delta$ held fixed, $s\propto N^{-1/3}$; the largest usable $K=\Delta^2/s^2$ therefore grows as $N^{2/3}$.

Equations (7) and (8) were tested by simulating 8000 noisy two-mode lasers with common saturation, $\kappa/\Delta=0.8$, $R=\Delta$ and $N=10^4$. The phase of the field in cavity 1 diffused at 1.006 times the predicted rate, and the second mode held 0.980 times the predicted population. The statistical errors are about 2% and 1%.

**Finite noise at the exceptional point.** Below threshold, let both cavities share a mean net photon loss rate $g$, so that $da/dt=-\tfrac12ga-iMa+F$. At $\kappa=\Delta$ one has $M^2=0$, hence $e^{-iMt}=\mathbb 1-iMt$. Summing the response to all earlier noise,

$$\langle a^\dagger a\rangle=R\int_0^\infty e^{-gt}\left(2+t^2\,\mathrm{tr}M^\dagger M\right)dt=\frac{2R}{g}\left(1+\frac{4\Delta^2}{g^2}\right),$$

where the terms linear in $t$ vanish with $\mathrm{tr}M$, and $\mathrm{tr}M^\dagger M=4\Delta^2$. For $g=\Delta$ the bracket equals 5. A direct solution for the stationary correlations gives 5.000 both at the exceptional point and at $\kappa/\Delta=1-10^{-6}$, where $K$ is already $5\times10^5$. The large modal populations are cancelled by their correlation.

**A worked case.** Consider two coupled InGaAsP photonic-crystal nanocavities at 1550 nm, with rough parameters: quality factors 5000 and 1000, $\kappa/2\pi=34$ GHz, $N=1000$ and $n_{\rm sp}=1.5$. The loss rates $\omega_0/Q$ are 243.1 and 1215.3 ns$^{-1}$, so

$$\frac{\Delta}{2\pi}=\frac{1215.3-243.1}{4\times2\pi}\ \mathrm{ns^{-1}}=38.68\ \mathrm{GHz},\qquad \frac{s}{2\pi}=\sqrt{38.68^2-34^2}\ \mathrm{GHz}\simeq18.4\ \mathrm{GHz}.$$

The overlap is $34/38.68=0.879$, and

$$K=\frac{1}{1-0.7725}=4.40 .$$

Equation (6) gives $G=497$ ns$^{-1}$, so $R=1.5\,G=746$ ns$^{-1}$. With $K$ set to 1 at the same $R$ and $N$, (7) gives 59.4 MHz; with the actual $K$ it gives $4.40\times59.4=261$ MHz, or 2.1 pm in wavelength. The ratio $\langle|c_2|^2\rangle/N$ is 0.7%, so (8) is satisfied. This is a modal population, not a photon count: the part of $a$ orthogonal to $r_1$ holds $|c_2|^2/K$ photons, about 0.16% of $N$.

Raising the coupling to 36 GHz, with $N$, $n_{\rm sp}$ and the quality factors fixed, raises $K$ to 7.5 and the linewidth to 491 MHz. Part of this increase comes from $R$, because the threshold gain (6) rises as $s$ falls. The second-mode population reaches $0.1N$ at 37.8 GHz, where $K=22$. At 38 GHz formula (7) would give 2.2 GHz, but the population ratio is then 0.15 and the figure is no longer a reliable single-mode linewidth.

**Comparison with real devices.** Photonic-crystal cavities can have much higher quality factors than these; the value 1000 stands for a cavity with deliberately added loss. One assumption that is easily broken is equal resonance frequencies. With the other entries of $M$ fixed, a mismatch of 0.1 nm lowers $K$ from 4.40 to 2.87, and 1 nm lowers it to 1.05. Since fabrication scatter can be of the order of 1 nm, a large $K$ in this design requires the resonances to be tuned together to well below 0.1 nm.

Equal gain also needs separate pump adjustment, because the lasing mode places 74% of its photons in cavity 1 and saturates it more strongly. When stimulated emission dominates the carrier decay, the pump rates in excess of transparency must stand roughly in the ratio 74:26, so equal pumps do not realise this design; the 1% figure that follows is a sensitivity around the adjusted point. A 1% gain difference, with its accompanying index shift, moves $K$ to 4.22 or 4.52 depending on its sign. Radiation into a shared channel adds an off-diagonal loss, bounded by $\sqrt{\gamma_1\gamma_2}$ because the loss matrix cannot have a negative eigenvalue; at 5% of that bound $K$ becomes 4.04, whichever sign the off-diagonal loss has. Separate carrier populations can also make the gain fluctuations differ between the cavities, an effect not sized here.

Of the corrections estimated here, the largest comes from the carrier-dependent refractive index. If index and gain fluctuate together and equally in both cavities, $\tfrac12\delta G$ is replaced by $\tfrac12(1-i\alpha)\delta G$, with $\alpha$ the Henry factor. Because $\ln|c_1|$ stays bounded, the integral of $\tfrac12\delta G$ must cancel that of $\mathrm{Re}(f_1/c_1)$ apart from a bounded remainder. The phase then acquires $\alpha$ times this second, independent quadrature, and its diffusion is multiplied by $1+\alpha^2$. For a rough $\alpha=3$ the factor is 10, and 261 MHz becomes about 2.6 GHz. Both figures rest on the assumption of small intensity fluctuations, which is marginal here. If the gain relaxes at a rate $\Gamma_G$ well below the relaxation-oscillation frequency, the relative variance of the photon number is roughly $KR/(N\Gamma_G)$, and $KR/N=3.3$ ns$^{-1}$. For a rough $\Gamma_G$ of 15 to 50 ns$^{-1}$ the rms fluctuation is about 45% to 25%. The factor $1+\alpha^2$ also describes the phase only over times longer than $1/\Gamma_G$, while 2.6 GHz corresponds to 16 ns$^{-1}$. The line need not be a pure Lorentzian, and 2.6 GHz is an order-of-magnitude estimate.

Two other omissions are smaller. For a rough gain dephasing rate of 10 ps$^{-1}$, the ratio of $G$ to twice that rate is 0.025, which suggests corrections of a few percent from the finite gain bandwidth. Thermal photons at 300 K number $4\times10^{-14}$ per mode and are negligible. All linewidths given here come from spontaneous emission alone; technical noise, such as pump and temperature fluctuations, is not included. The numerical output lists the gain-bandwidth and thermal values together with the coupling scan.

## Computed results

```
Random matrices: largest relative error of identity 4.8e-15
Nonreciprocal, unequal noise: largest deviation 1.69
Simulation: K = 2.778, kappa/delta = 0.80
Simulation: phase diffusion / prediction = 1.006
Simulation: second-mode photons / prediction = 0.980
Near EP (kappa/delta = 1 - 1e-6): K = 5.000e+05
Below threshold, net loss = delta: photons/(2R/loss) at EP 5.000
Same ratio at kappa/delta = 1 - 1e-6: 5.000
Wavelength = 1550 nm; Q1 = 5000; Q2 = 1000
Photons N = 1000; inversion factor = 1.5
Loss rate gamma1 = 243.1 1/ns
Loss rate gamma2 = 1215.3 1/ns
delta/2pi (coupling at the EP) = 38.68 GHz
Coupling kappa/2pi = 34.00 GHz
s/2pi = 18.45 GHz
Overlap of right eigenvectors = 0.8789; squared = 0.7725
Petermann factor K = 4.396
Photon fraction of lasing mode in cavity 1 = 0.738
Threshold gain = 497.3 1/ns
Noise rate R = 746.0 1/ns
Linewidth with K set to 1 = 59.4 MHz
Linewidth with K = 261.0 MHz
Same linewidth = 2.09 pm
Second-mode photons / N = 0.0071
Scan: kappa/2pi (GHz), overlap, K, linewidth (MHz), second-mode share
  10.0  0.2585  1.072  33.2  0.0004
  20.0  0.5170  1.365  51.0  0.0008
  30.0  0.7755  2.509  126.5  0.0026
  36.0  0.9306  7.468  491.4  0.0174
  38.0  0.9823  28.575  2176.9  0.1504
Second-mode share 0.1 reached at kappa/2pi = 37.80 GHz
K there = 22.06
K with 0.1 nm resonance mismatch = 2.865
K with 1 nm resonance mismatch = 1.046
Henry factor (rough) = 3.0; 1 + square = 10.0
K with 1% more gain in cavity 1 than in 2 = 4.223
K with 1% less gain in cavity 1 than in 2 = 4.521
K with shared radiation loss at 5% of its bound = 4.042
Gain dephasing rate (rough) = 10 1/ps
Gain/(2 x dephasing rate) = 0.0249
Thermal photons per mode at 300 K = 3.7e-14
```
